# Why a distant ion gives a quantum oscillator the classical mean energy: test program

```python
"""
Result under test: a ground-state harmonic oscillator driven by a uniform force
F(t) gains the mean energy |integral F exp(i w t) dt|^2 / (2 m), equal to the gain
of a classical oscillator at rest, while its quanta follow a Poisson law.
For an ion of charge Z, speed v, distance b, and xi = w b / v (atomic units):
    gain = 2 Z^2/(b v)^2 * xi^2 * (K0(xi)^2 + K1(xi)^2).
Symbols: w oscillator frequency, x0 = sqrt(1/(2 w)) zero-point width (m = hbar = 1),
nbar mean number of quanta. Wavepacket tests use m = hbar = w = 1.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import kv

# ---------- wavepacket propagation against classical motion ----------
N_GRID, BOX = 192, 24.0
x = (np.arange(N_GRID) - N_GRID // 2) * BOX / N_GRID
k = 2 * np.pi * np.fft.fftfreq(N_GRID, BOX / N_GRID)
kinetic = np.fft.ifft(0.5 * k[:, None]**2 * np.fft.fft(np.eye(N_GRID), axis=0),
                      axis=0).real
kinetic = 0.5 * (kinetic + kinetic.T)


def pulse(t, strength):
    return strength * (1 + 0.6 * t) * np.exp(-0.5 * t * t)


def quantum_run(strength, quartic=0.0, start=0, t_end=8.0):
    """Return mean energy gain, energy variance and level populations."""
    well = 0.5 * x**2 + quartic * x**4
    levels, states = np.linalg.eigh(kinetic + np.diag(well))
    psi = states[:, start].astype(complex)
    steps = int(round((t_end + 8.0) / 0.005))
    dt = (t_end + 8.0) / steps
    drift = np.exp(-0.5j * dt * k**2)
    for j in range(steps):
        force = pulse(-8.0 + (j + 0.5) * dt, strength)
        kick = np.exp(-0.5j * dt * (well - force * x))
        psi = kick * np.fft.ifft(drift * np.fft.fft(kick * psi))
    pop = np.abs(states.T @ psi)**2
    mean = pop @ levels
    return mean - levels[start], pop @ (levels - mean)**2, pop


def classical_run(strength, quartic=0.0, t_end=8.0):
    def rhs(t, y):
        return [y[1], -y[0] - 4 * quartic * y[0]**3 + pulse(t, strength)]
    y = solve_ivp(rhs, (-8.0, t_end), [0.0, 0.0], method="DOP853",
                  rtol=1e-10, atol=1e-12).y[:, -1]
    return 0.5 * y[1]**2 + 0.5 * y[0]**2 + quartic * y[0]**4


re = quad(lambda t: pulse(t, 1.0) * math.cos(t), -10, 10)[0]
im = quad(lambda t: pulse(t, 1.0) * math.sin(t), -10, 10)[0]
nbar_pulse = 0.5 * (re**2 + im**2)
gain_q, var_q, pop_q = quantum_run(1.0)
gain_c = classical_run(1.0)
poisson = np.array([math.exp(-nbar_pulse) * nbar_pulse**n / math.factorial(n)
                    for n in range(12)])
assert abs(gain_q - nbar_pulse) < 2e-4
assert abs(gain_c - nbar_pulse) < 1e-6
assert abs(var_q - nbar_pulse) < 5e-4
assert np.max(np.abs(pop_q[:12] - poisson)) < 2e-4
mid_q = quantum_run(1.0, t_end=0.5)[0]
mid_c = classical_run(1.0, t_end=0.5)
assert abs(mid_q - mid_c) < 2e-4
gain_n2, _, pop_n2 = quantum_run(1.0, start=2)
loss_probability = pop_n2[:2].sum()
assert abs(gain_n2 - nbar_pulse) < 5e-4
assert loss_probability > 0.1
anh_q = quantum_run(0.3, quartic=0.1)[0]
anh_c = classical_run(0.3, quartic=0.1)
assert abs(anh_q / anh_c - 1) > 0.1

# ---------- distant ion: inputs and derived quantities ----------
HARTREE = sc.value("Hartree energy in eV")
BOHR = sc.value("Bohr radius") * 1e9
C_AU = 1 / sc.fine_structure
energy_mev, b_nm, lattice_nm = 2.0, 0.5, 0.65
proton_rest_mev = sc.m_p * sc.c**2 / sc.e / 1e6
gamma = 1 + energy_mev / proton_rest_mev
v = C_AU * math.sqrt(1 - 1 / gamma**2)
b = b_nm / BOHR
density_nm = 4 * 8 / lattice_nm**3
w = math.sqrt(4 * math.pi * density_nm * BOHR**3)
x0 = math.sqrt(1 / (2 * w))
xi = w * b / v


def bohr_gain(freq, charge=1.0):
    s = freq * b / v
    return 2 * charge**2 / (b * v)**2 * s**2 * (kv(0, s)**2 + kv(1, s)**2)


gain = bohr_gain(w)
nbar = gain / w
across = 2 * quad(lambda t: b / (b*b + (v*t)**2)**1.5, 0, np.inf,
                  weight="cos", wvar=w)[0]
along = 2 * quad(lambda t: v*t / (b*b + (v*t)**2)**1.5, 0, np.inf,
                 weight="sin", wvar=w)[0]
assert abs(0.5 * (across**2 + along**2) / gain - 1) < 1e-5


# ---------- electron moving classically in the full Coulomb field ----------
def coulomb_gain(charge):
    def rhs(t, y):
        dx, dz = b - y[0], v * t - y[1]
        pull = charge / (dx * dx + dz * dz)**1.5
        return [y[2], y[3], -w*w*y[0] + pull*dx, -w*w*y[1] + pull*dz]
    y = solve_ivp(rhs, (-200, 200), [0.0] * 4, method="DOP853",
                  rtol=1e-10, atol=1e-13, max_step=1.0).y[:, -1]
    return 0.5 * (y[2]**2 + y[3]**2 + w*w*(y[0]**2 + y[1]**2))


plus, minus = coulomb_gain(1.0), coulomb_gain(-1.0)
assert abs(0.5 * (plus + minus) / gain - 1) < 1e-3
odd_part = 0.5 * (plus - minus) / gain

# ---------- first-order excitation by the full Coulomb potential ----------
# Gauss-Hermite average over the three-dimensional ground-state density.
node, weight = np.polynomial.hermite_e.hermegauss(12)
weight = weight / weight.sum()
qx, qy, qz = [g.ravel() for g in np.meshgrid(node, node, node, indexing="ij")]
w3 = np.einsum("i,j,k->ijk", weight, weight, weight).ravel()
times = np.arange(-1000, 1001) * 0.2
potential = -1 / np.sqrt((b - x0*qx)**2 + (x0*qy)**2
                         + (v*times[:, None] - x0*qz)**2)
one = np.array([qx, qy, qz])
two = np.array([(qx**2 - 1) / math.sqrt(2), (qy**2 - 1) / math.sqrt(2),
                (qz**2 - 1) / math.sqrt(2), qx*qy, qx*qz, qy*qz])
amp1 = 0.2 * np.exp(1j * w * times) @ (potential @ (w3 * one).T)
amp2 = 0.2 * np.exp(2j * w * times) @ (potential @ (w3 * two).T)
p1_full = np.sum(np.abs(amp1)**2)
p2_gradient = np.sum(np.abs(amp2)**2)
assert abs(p1_full / nbar - 1) < 1e-3
q = 2 * w / v
k0, k1 = kv(0, q * b), kv(1, q * b)
curvature = k0**2 + (k0 + k1/(q*b))**2 + (k1/(q*b))**2 + 2*k1**2
p2_formula = 0.5 * x0**4 * (2 / v)**2 * q**4 * curvature
assert abs(p2_gradient / p2_formula - 1) < 1e-3
p2_poisson = math.exp(-nbar) * nbar**2 / 2
equal_charge = math.sqrt(2 * p2_formula) / nbar


# ---------- damping: work done on a damped classical oscillator ----------
def damped_gain(width):
    def integrand(f):
        return (2 * bohr_gain(f) * f*f*width
                / ((w*w - f*f)**2 + (f*width)**2) / math.pi)
    return quad(integrand, 1e-8, 20*w, points=[0.9*w, w, 1.1*w], limit=500)[0]


assert abs(damped_gain(0.01 * w) / gain - 1) < 0.02
width_ev = 5.0
damped = damped_gain(width_ev / HARTREE)
w_with_d = w * math.sqrt(18 / 8)
with_d = bohr_gain(w_with_d)

# ---------- heavier ion at the same speed ----------
charge_heavy = 20
nbar_heavy = nbar * charge_heavy**2
full_heavy = coulomb_gain(charge_heavy)
passages = 1e6

# ---------- printed numbers ----------
print("WAVEPACKET TEST (m = hbar = w = 1)")
print(f"mean gain, Fourier formula: {nbar_pulse:.5f}")
print(f"mean gain, quantum: {gain_q:.5f}; classical: {gain_c:.5f}")
print(f"energy variance, quantum: {var_q:.5f}")
print(f"gain during pulse, t=0.5: quantum {mid_q:.5f}, classical {mid_c:.5f}")
for n in range(5):
    print(f"P({n}): wavepacket {pop_q[n]:.5f}, Poisson {poisson[n]:.5f}")
print(f"start in n=2: mean gain {gain_n2:.5f}, P(loss) {loss_probability:.4f}")
print(f"quartic 0.1 x^4, pulse 0.3: quantum {anh_q:.5f}, classical {anh_c:.5f}")
print("PROTON PASSING A CdTe-SCALE OSCILLATOR")
print(f"proton energy: {energy_mev:.1f} MeV; distance b: {b_nm:.2f} nm")
print(f"rough lattice constant: {lattice_nm:.2f} nm")
print(f"valence density: {density_nm:.1f} nm^-3")
print(f"speed v: {v:.4f} a.u.; distance b: {b:.4f} bohr")
print(f"frequency w: {w:.5f} a.u.; quantum: {w*HARTREE:.3f} eV")
print(f"xi = w b/v: {xi:.4f}; v/w: {v/w*BOHR:.3f} nm")
print(f"K0(xi): {kv(0, xi):.5f}; K1(xi): {kv(1, xi):.5f}")
print(f"mean gain: {gain:.5e} hartree = {gain*HARTREE*1e3:.3f} meV")
print(f"mean number of quanta: {nbar:.4e}; one in {1/nbar:.0f}")
print(f"rms energy spread per passage, uniform force: {math.sqrt(w*gain)*HARTREE:.4f} eV")
print(f"zero-point width x0: {x0*BOHR:.4f} nm")
print(f"classical swing, root-sum-square of axis amplitudes: {math.sqrt(2*gain)/w*BOHR:.5f} nm")
print(f"1e6 passages: mean quanta {passages*nbar:.1f}")
print(f"1e6 passages: total energy {passages*gain*HARTREE/1e3:.3f} keV")
print(f"1e6 passages: relative spread {100/math.sqrt(passages*nbar):.2f} %")
print("ION OF CHARGE 20, SAME SPEED AND DISTANCE")
print(f"mean quanta: {nbar_heavy:.4f}; gain {nbar_heavy*w*HARTREE:.3f} eV")
for n in range(4):
    p = math.exp(-nbar_heavy) * nbar_heavy**n / math.factorial(n)
    print(f"Poisson P({n}): {p:.5f}")
print(f"full Coulomb classical gain: {full_heavy*HARTREE:.3f} eV")
print("NEGLECTED EFFECTS")
print(f"proton pair probability: Poisson {p2_poisson:.3e}")
print(f"proton pair probability: field gradient {p2_gradient:.3e}")
print(f"gradient pairs, share of mean gain: {200*p2_gradient/nbar:.2f} %")
print(f"charge where both pair rates match: {equal_charge:.2f}")
print(f"charge-odd correction, proton: {100*odd_part:+.3f} %")
print(f"assumed damping width: {width_ev:.1f} eV")
print(f"gain with damping: {damped*HARTREE*1e3:.3f} meV")
print(f"quantum with Cd 4d electrons: {w_with_d*HARTREE:.3f} eV")
print(f"gain with Cd 4d electrons: {with_d*HARTREE*1e3:.3f} meV")
print(f"relativistic gamma - 1: {gamma-1:.5f}")
print(f"kT/quantum at 300 K: {sc.k*300/sc.e/(w*HARTREE):.5f}")
print(f"one quantum / proton energy: {w*HARTREE/(energy_mev*1e6):.2e}")
print("every check passed")
```

Running it gives:

```
WAVEPACKET TEST (m = hbar = w = 1)
mean gain, Fourier formula: 1.57179
mean gain, quantum: 1.57179; classical: 1.57179
energy variance, quantum: 1.57179
gain during pulse, t=0.5: quantum 0.63813, classical 0.63813
P(0): wavepacket 0.20767, Poisson 0.20767
P(1): wavepacket 0.32642, Poisson 0.32642
P(2): wavepacket 0.25653, Poisson 0.25653
P(3): wavepacket 0.13440, Poisson 0.13440
P(4): wavepacket 0.05281, Poisson 0.05281
start in n=2: mean gain 1.57179, P(loss) 0.2865
quartic 0.1 x^4, pulse 0.3: quantum 0.09788, classical 0.13648
PROTON PASSING A CdTe-SCALE OSCILLATOR
proton energy: 2.0 MeV; distance b: 0.50 nm
rough lattice constant: 0.65 nm
valence density: 116.5 nm^-3
speed v: 8.9332 a.u.; distance b: 9.4486 bohr
frequency w: 0.46581 a.u.; quantum: 12.675 eV
xi = w b/v: 0.4927; v/w: 1.015 nm
K0(xi): 0.93664; K1(xi): 1.68787
mean gain: 2.53918e-04 hartree = 6.909 meV
mean number of quanta: 5.4511e-04; one in 1835
rms energy spread per passage, uniform force: 0.2959 eV
zero-point width x0: 0.0548 nm
classical swing, root-sum-square of axis amplitudes: 0.00256 nm
1e6 passages: mean quanta 545.1
1e6 passages: total energy 6.909 keV
1e6 passages: relative spread 4.28 %
ION OF CHARGE 20, SAME SPEED AND DISTANCE
mean quanta: 0.2180; gain 2.764 eV
Poisson P(0): 0.80409
Poisson P(1): 0.17533
Poisson P(2): 0.01911
Poisson P(3): 0.00139
full Coulomb classical gain: 2.881 eV
NEGLECTED EFFECTS
proton pair probability: Poisson 1.485e-07
proton pair probability: field gradient 8.383e-06
gradient pairs, share of mean gain: 3.08 %
charge where both pair rates match: 7.51
charge-odd correction, proton: +0.206 %
assumed damping width: 5.0 eV
gain with damping: 5.890 meV
quantum with Cd 4d electrons: 19.013 eV
gain with Cd 4d electrons: 5.539 meV
relativistic gamma - 1: 0.00213
kT/quantum at 300 K: 0.00204
one quantum / proton energy: 6.34e-06
every check passed
```
